**Terrace equalization by an Ehrlich-Schwoebel barrier**

The program tests the share p = (l/2 + d_back)/(l + d_front + d_back) of a terrace's atoms that goes to the step with this terrace ahead of it, and the damping G = (d_back² − d_front²)/(l + d_front + d_back)² of width differences per layer. Here l is the terrace width, and d_front and d_back are the attachment lengths for capture from the lower and the upper terrace. It asserts the share against a lattice random walk and a numerical diffusion solution, and the damping, drift, neutrality and growth of small width differences against time integration of a staircase. It also asserts the decay law for large width differences, the long-wave meandering rate and the width noise from random arrival. For the example the output shows a share of 0.675 and G = 0.127 per layer, so alternating widths approach each other by a factor e in 3.9 layers. In the desorption case 78% of the supply comes from ahead, yet the printed G, −1.9 × 10⁻⁶, is in size less than a ten-thousandth of the 0.052 that the same attachment lengths give without desorption. The BaTiO₃-like parameters are rough or assumed, and step stiffness is left out.

## Check in Python

```python
"""Why an Ehrlich-Schwoebel (ES) barrier equalizes terraces in step flow.

Result under test: a terrace of width l gives the fraction
    p = (l/2 + d_back) / (l + d_front + d_back)
of its atoms to the step that has this terrace AHEAD of it (lower side).
The rest crosses the ES barrier down to the next step.
Small width disturbances with phase q per step change per deposited layer as
    omega = -G (1 - cos q) + i sin q,
    G = (d_back**2 - d_front**2) / (l + d_front + d_back)**2.

Symbols: d_front, d_back = attachment lengths for capture from the lower
and from the upper terrace; a = lattice cell; time is counted in layers.
Steps descend toward +x; terrace n lies ahead of step n.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge


def share_ahead(width, d_front, d_back):
    return (width / 2 + d_back) / (width + d_front + d_back)


def damping(width, d_front, d_back):
    return (d_back**2 - d_front**2) / (width + d_front + d_back)**2


def solve_terrace(width, d_front, d_back, cells=12, loss=0.0):
    """Steady diffusion with unit deposition and unit diffusivity.

    loss = 1 / (desorption diffusion length)**2.
    Returns capture at the front side, at the back side, and the density.
    """
    width = np.atleast_1d(np.asarray(width, dtype=float))
    h = width / cells
    i = np.arange(cells)
    m = np.zeros((len(width), cells, cells))
    link = (1 / h)[:, None]
    m[:, i[:-1], i[:-1]] += link
    m[:, i[1:], i[1:]] += link
    m[:, i[:-1], i[1:]] -= link
    m[:, i[1:], i[:-1]] -= link
    m[:, i, i] += (loss * h)[:, None]
    m[:, 0, 0] += 1 / (d_front + h / 2)
    m[:, -1, -1] += 1 / (d_back + h / 2)
    source = np.repeat(h[:, None], cells, axis=1)[:, :, None]
    density = np.linalg.solve(m, source)[:, :, 0]
    front = density[:, 0] / (d_front + h / 2)
    back = density[:, -1] / (d_back + h / 2)
    return front, back, density


def width_rate(widths, d_front, d_back):
    front, back, _ = solve_terrace(widths, d_front, d_back)
    speed = front + np.roll(back, 1)
    return np.roll(speed, -1) - speed


def grow(widths, layers, d_front, d_back, dt=0.05):
    w = np.array(widths, dtype=float)
    for _ in range(int(round(layers / dt))):
        k1 = width_rate(w, d_front, d_back)
        k2 = width_rate(w + dt * k1 / 2, d_front, d_back)
        k3 = width_rate(w + dt * k2 / 2, d_front, d_back)
        k4 = width_rate(w + dt * k3, d_front, d_back)
        w = w + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return w


# ---- Parameters: rough regime of BaTiO3 layer growth, barriers assumed ----
a = 0.40                    # nm, cell height and lateral cell
temperature = 1000.0        # K
miscut = 1.0                # degree
layer_rate = 0.02           # layers per second
attempt = 1.0e13            # per second
e_diff = 0.6                # eV
e_es = 0.3                  # eV
kt = boltzmann * temperature / charge
L = a / np.tan(np.radians(miscut))
d_front = a / 2


def back_length(barrier):
    return a * (np.exp(barrier / kt) - 0.5)


d_back = back_length(e_es)
p = share_ahead(L, d_front, d_back)
G = damping(L, d_front, d_back)

# ---- Test: explicit lattice random walk gives the capture share ----
for sites in (5, 23, 57):
    for barrier in (0.0, 0.1, 0.3):
        s_back = np.exp(-barrier / kt)
        walk = np.zeros((sites, sites))
        exit_front = np.zeros(sites)
        for j in range(sites):
            left = 1.0
            right = s_back if j == sites - 1 else 1.0
            total = left + right
            walk[j, j] = 1.0
            if j > 0:
                walk[j, j - 1] = -left / total
            else:
                exit_front[j] = left / total
            if j < sites - 1:
                walk[j, j + 1] = -right / total
        chance = np.linalg.solve(walk, exit_front).mean()
        formula = share_ahead(sites * a, d_front, back_length(barrier))
        assert abs(chance - formula) < 1e-9

# ---- Test: diffusion equation gives the same share ----
trial = np.array([0.3, 1.0, 2.5]) * L
front, back, _ = solve_terrace(trial, d_front, d_back)
assert np.allclose(front / trial, share_ahead(trial, d_front, d_back),
                   rtol=1e-9)
assert np.allclose(front + back, trial, rtol=1e-9)

# ---- Test: small differences damp, drift, stay neutral or grow ----
count = 8
index = np.arange(count)
for df, db in ((d_front, d_back), (d_front, d_front), (d_back, d_front)):
    for mode in (1, 3, 4):
        q = 2 * np.pi * mode / count
        start = L * (1 + 1e-3 * np.cos(q * index))
        end = grow(start, 4.0, df, db)
        wave = np.exp(-1j * q * index)
        ratio = np.sum(end * wave) / np.sum(start * wave)
        omega = -damping(L, df, db) * (1 - np.cos(q)) + 1j * np.sin(q)
        assert abs(ratio / np.exp(4.0 * omega) - 1) < 1e-4

# ---- Test: law for the spread of widths at large disturbance ----
rng = np.random.default_rng(7)
for _ in range(5):
    w = L * rng.uniform(0.3, 1.7, 12)
    direct = np.sum(w * width_rate(w, d_front, d_back))
    g = w * (2 * share_ahead(w, d_front, d_back) - 1)
    law = -0.5 * np.sum((np.roll(w, -1) - w) * (np.roll(g, -1) - g))
    assert abs(direct / law - 1) < 1e-7 and direct < 0

# ---- Test: steps can still meet from a very uneven start ----
uneven = np.array([3.0, 0.001, 0.2, 0.8]) * L
closing = width_rate(uneven, d_front, d_back)[1]
assert closing < 0

# ---- Test: majority from ahead without equalization (desorption) ----
# lengths in units of the desorption diffusion length
wide = np.array([9.9, 10.1])
f_des, b_des, _ = solve_terrace(wide, 0.1, 3.0, cells=1000, loss=1.0)
share_des = f_des.mean() / (f_des.mean() + b_des.mean())
G_des = np.diff(f_des - b_des)[0] / np.diff(wide)[0]
G_keep = damping(10.0, 0.1, 3.0)
assert share_des > 0.75 and abs(G_des) < 0.01 * G_keep


# ---- Test: the same bias makes steps without stiffness meander ----
def meander_rate(wave_number):
    """Growth per layer of equal sideways waves on all steps, no stiffness."""
    f0, b0, _ = solve_terrace(L, d_front, d_back)
    c, s = np.cosh(wave_number * L), np.sinh(wave_number * L)
    m = np.array([[1.0, -d_front * wave_number],
                  [c + d_back * wave_number * s,
                   s + d_back * wave_number * c]])
    rhs = np.array([-f0[0] - d_front, b0[0] + d_back])
    even, odd = np.linalg.solve(m, rhs)
    slope_start = wave_number * odd
    slope_end = wave_number * (even * s + odd * c)
    return slope_start - slope_end


k_test = 0.01 / L
assert abs(meander_rate(k_test) / (L**2 * (p - 0.5) * k_test**2) - 1) < 2e-3

# ---- Test: width noise from random arrival (lengths in cells) ----
n_train, copies, segment = 6, 1000, 400
l0, df0, db0, dt = 50.0, 0.5, 150.0, 0.01
w = np.full((copies, n_train), l0)
samples = []
for step in range(2000):
    part = share_ahead(w, df0, db0)
    hit_front = rng.poisson(w * part * segment * dt)
    hit_back = rng.poisson(w * (1 - part) * segment * dt)
    advance = (hit_front + np.roll(hit_back, 1, axis=1)) / segment
    w = w + np.roll(advance, -1, axis=1) - advance
    if step >= 1200:
        samples.append(np.mean((w - l0)**2))
noise_sim = np.mean(samples)
noise_law = (1 - 1 / n_train) * l0 / (segment * damping(l0, df0, db0))
# tolerance covers sampling error and the finite time step
assert abs(noise_sim / noise_law - 1) < 0.06

# ---- Worked example ----
print(f"Cell {a:.2f} nm, miscut {miscut:.1f} degree, T {temperature:.0f} K")
print(f"Thermal energy kT: {kt:.4f} eV")
print(f"Deposition rate: {layer_rate:.3f} layers/s")
print(f"Attempt rate: {attempt:.1e} 1/s")
print(f"Diffusion barrier {e_diff:.2f} eV, ES barrier {e_es:.2f} eV")
print(f"Mean terrace width L: {L:.2f} nm = {L / a:.1f} cells")
print(f"Attachment lengths front, back: {d_front:.2f}, {d_back:.2f} nm")
print(f"Share from terrace ahead p: {p:.4f}; excess 2p-1: {2*p-1:.4f}")
print(f"Damping G: {G:.4f} per layer; (2p-1)^2: {(2*p-1)**2:.4f}")
print("ES barrier (eV), back length (nm), share ahead, G (per layer):")
for barrier in (0.0, 0.1, 0.2, 0.3, 0.4, 0.5):
    db = back_length(barrier)
    print(f"  {barrier:.1f}  {db:8.2f}  {share_ahead(L, d_front, db):.4f}"
          f"  {damping(L, d_front, db):.5f}")

pair = np.array([1.3, 0.7]) * L
pf, pb, _ = solve_terrace(pair, d_front, d_back)
print(f"Alternating terraces: {pair[0]:.2f} and {pair[1]:.2f} nm")
print("Step advance per layer: from ahead + from behind = total (nm)")
print(f"  wide ahead:   {pf[0]:.2f} + {pb[1]:.2f} = {pf[0] + pb[1]:.2f}")
print(f"  narrow ahead: {pf[1]:.2f} + {pb[0]:.2f} = {pf[1] + pb[0]:.2f}")
print("Layers grown, wide and narrow terrace (nm), with ES barrier:")
for layers in (0, 4, 8, 16):
    w = grow(pair, layers, d_front, d_back)
    print(f"  {layers:2d}  {w[0]:.2f}  {w[1]:.2f}")
w = grow(pair, 16, d_front, d_front)
print(f"Without ES barrier after 16 layers: {w[0]:.2f}, {w[1]:.2f} nm")

t_pair = 1 / (2 * G)
t_wave = 1 / (G * (1 - np.cos(2 * np.pi / 20)))
print(f"1/e decay, alternating widths: {t_pair:.2f} layers")
print(f"  film thickness {t_pair * a:.2f} nm = {t_pair * a * 10:.1f} angstrom")
print(f"  growth time {t_pair / layer_rate:.0f} s")
print(f"1/e decay, wave over 20 steps: {t_wave:.0f} layers")
print(f"  film thickness {t_wave*a:.1f} nm = {t_wave*a*10:.0f} angstrom")
print(f"Very uneven start {np.round(uneven / L, 3)} L:")
print(f"  second terrace changes by {closing:.1f} nm per layer")
print("Desorption case, width 10 diffusion lengths, d = 0.1 and 3:")
print(f"  share from ahead {share_des:.3f}, G {G_des:.1e} per layer")
print(f"  G without desorption, same lengths: {G_keep:.4f} per layer")

# ---- Size of neglected effects ----
hop = attempt * np.exp(-e_diff / kt)        # rate for one direction
_, _, shape = solve_terrace(L, d_front, d_back, cells=200)
cover = layer_rate / (hop * a**2) * shape[0]
nuclei = 12 * hop * np.mean(cover**2) / layer_rate * (L / a)**2
e_des_min = kt * np.log(attempt * cover.mean() / (0.01 * layer_rate))
peclet = layer_rate * (L / a)**2 / hop
straight = 100.0                            # nm, assumed straight segment
noise = np.sqrt(a * L / (G * straight / a))
wavelength = 500.0                          # nm, chosen meander wavelength
k_wave = 2 * np.pi / wavelength
m_full = meander_rate(k_wave)
m_long = L**2 * (p - 0.5) * k_wave**2
assert nuclei < 0.1 and peclet < 1e-3 * G and m_full > 0
print(f"Hop rate per direction: {hop:.2e} 1/s")
print(f"Mean adatom coverage from deposition: {cover.mean():.1e} per cell")
print(f"Deposited-adatom encounters per L x L per layer, bound: {nuclei:.1e}")
print(f"Deposited atoms: under 1 % desorb if barrier exceeds {e_des_min:.2f} eV")
print(f"Step motion during diffusion, F L^2/D: {peclet:.1e}")
print(f"Width noise, arrival only, {straight:.0f} nm segment: {noise:.2f} nm rms")
print(f"Meander growth at {wavelength:.0f} nm, no stiffness:")
print(f"  full {m_full:.4f}, long-wave formula {m_long:.4f} per layer")
print(f"  e-fold time from full value: {1 / m_full:.0f} layers")
print("OK")
```

Running it gives:

```
Cell 0.40 nm, miscut 1.0 degree, T 1000 K
Thermal energy kT: 0.0862 eV
Deposition rate: 0.020 layers/s
Attempt rate: 1.0e+13 1/s
Diffusion barrier 0.60 eV, ES barrier 0.30 eV
Mean terrace width L: 22.92 nm = 57.3 cells
Attachment lengths front, back: 0.20, 12.80 nm
Share from terrace ahead p: 0.6754; excess 2p-1: 0.3508
Damping G: 0.1270 per layer; (2p-1)^2: 0.1231
ES barrier (eV), back length (nm), share ahead, G (per layer):
  0.0      0.20  0.5000  0.00000
  0.1      1.08  0.5181  0.00191
  0.2      3.87  0.5681  0.02055
  0.3     12.80  0.6754  0.12700
  0.4     41.29  0.8190  0.41101
  0.5    132.22  0.9249  0.72452
Alternating terraces: 29.79 and 16.04 nm
Step advance per layer: from ahead + from behind = total (nm)
  wide ahead:   19.28 + 4.54 = 23.82
  narrow ahead: 11.50 + 10.51 = 22.01
Layers grown, wide and narrow terrace (nm), with ES barrier:
   0  29.79  16.04
   4  25.37  20.47
   8  23.80  22.03
  16  23.03  22.80
Without ES barrier after 16 layers: 29.79, 16.04 nm
1/e decay, alternating widths: 3.94 layers
  film thickness 1.57 nm = 15.7 angstrom
  growth time 197 s
1/e decay, wave over 20 steps: 161 layers
  film thickness 64.4 nm = 644 angstrom
Very uneven start [3.e+00 1.e-03 2.e-01 8.e-01] L:
  second terrace changes by -25.2 nm per layer
Desorption case, width 10 diffusion lengths, d = 0.1 and 3:
  share from ahead 0.784, G -1.9e-06 per layer
  G without desorption, same lengths: 0.0524 per layer
Hop rate per direction: 9.47e+09 1/s
Mean adatom coverage from deposition: 1.2e-09 per cell
Deposited-adatom encounters per L x L per layer, bound: 3.2e-02
Deposited atoms: under 1 % desorb if barrier exceeds 1.55 eV
Step motion during diffusion, F L^2/D: 6.9e-09
Width noise, arrival only, 100 nm segment: 0.54 nm rms
Meander growth at 500 nm, no stiffness:
  full 0.0144, long-wave formula 0.0145 per layer
  e-fold time from full value: 69 layers
OK
```
